# Why the triangular-well subband spacing ratio is 0.819 in each ladder: test program

```python
"""Result under test: for V = e F z with a hard wall at z = 0 and constant mass,
(E3 - E2)/(E2 - E1) = 0.8187 for every mass and field; a harmonic well gives 1
and a hard-wall square well gives 5/3.
Symbols: F field (V/nm), E energy (eV), z depth (nm), masses in units of the
free-electron mass, L = (hbar^2/(2 m e F))^(1/3), E0 = e F L, eps = E/E0.
f, g: power-series solutions of u'' = s u; D = f - kappa g decays for large s.
The silicon example also sizes effects that the ideal well leaves out."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy, gamma

H0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
Q_EPS0 = const.e / const.epsilon_0 * 1e9                # e/eps0, V nm


def ratio(E):
    return (E[2] - E[1]) / (E[1] - E[0])


def solve(V, mass, h, count=3, vectors=False):
    """Finite-difference levels with hard walls just outside the grid."""
    t = H0 / mass / h**2
    return eigh_tridiagonal(V + 2 * t, -t * np.ones(len(V) - 1),
                            eigvals_only=not vectors, select='i',
                            select_range=(0, count - 1))


# ---- decaying solution from power series ----
def series(s):
    a, b = 1.0, s
    f, g = a, b
    for k in range(80):
        a *= s**3 / ((3*k + 2) * (3*k + 3))
        b *= s**3 / ((3*k + 3) * (3*k + 4))
        f += a
        g += b
    return f, g


def f_over_g(s):
    f, g = series(s)
    return f / g


kappa = f_over_g(8.0)
assert abs(kappa - gamma(2/3) / (gamma(4/3) * 9**(1/3))) < 1e-10
tail = quad(lambda s: 1 / series(s)[1]**2, 2, 8)[0]
assert abs(f_over_g(2.0) - tail - kappa) < 1e-9


def D(s):
    f, g = series(s)
    return f - kappa * g


eps = np.array([brentq(lambda x: D(-x), a, b)
                for a, b in ((2, 3), (3.5, 4.5), (5, 6))])
assert np.allclose(eps, -ai_zeros(3)[0], atol=1e-8)
scan = np.array([D(-x) for x in np.linspace(0, 5.6, 1500)])
assert np.sum(scan[1:] * scan[:-1] < 0) == 3
R = ratio(eps)
print("Decaying solution D = f - kappa g")
for s in (1.0, 2.0, 4.0):
    print(f"f/g at s = {s:.0f}: {f_over_g(s):.7f}")
print(f"kappa = {kappa:.7f}")
for n, x in enumerate(eps, 1):
    lo = np.floor(x * 1e4) / 1e4
    print(f"eps{n} = {x:.5f}; D(-{lo:.4f}) = {D(-lo):.2e},"
          f" D(-{lo+1e-4:.4f}) = {D(-lo-1e-4):.2e}")
print(f"reduced spacings: {eps[1]-eps[0]:.5f}, {eps[2]-eps[1]:.5f}")
print(f"triangular spacing ratio R = {R:.5f}")
print(f"level ratio E2/E1 (a different quantity) = {eps[1]/eps[0]:.4f}")

# ---- direct diagonalization on one fixed grid in nm ----
h = 0.01
z = np.arange(1, 4500) * h
print("Finite-difference ratios, triangular well")
for mass, field in ((0.067, 0.01), (0.19, 0.05), (0.916, 0.1)):
    r = ratio(solve(field * z, mass, h))
    assert abs(r - R) < 3e-4
    print(f"m = {mass:.3f} m0, F = {10*field:.1f} MV/cm: R = {r:.4f}")
base = solve(0.02 * z, 0.2, h)
assert np.allclose(solve(0.16 * z, 0.2, h) / base, 4, rtol=5e-4)
assert np.allclose(solve(0.02 * z, 1.6, h) / base, 0.5, rtol=5e-4)

# ---- contrast wells, two masses each ----
for mass in (0.19, 0.916):
    harmonic = ratio(solve(0.002 * (z - 22.5)**2, mass, h))
    half = ratio(solve(0.002 * z**2, mass, h))
    square = ratio(solve(np.zeros(999), mass, h))
    assert abs(harmonic - 1) < 3e-4 and abs(half - 1) < 3e-4
    assert abs(square - 5/3) < 3e-4
print(f"harmonic R = {harmonic:.4f}; with central wall {half:.4f}")
print(f"hard-wall square R = {square:.4f}")

# ---- spacing from the classical bounce period ----
mid = (eps[1:] + eps[:-1]) / 2
period = np.array([quad(lambda x: 1 / np.sqrt(e - x), 0, e)[0] for e in mid])
assert np.allclose(period, 2 * np.sqrt(mid), rtol=1e-6)
semi = 2 * np.pi / period
assert np.allclose(semi, np.diff(eps), rtol=3e-3)
print(f"h/period spacings: {semi[0]:.4f}, {semi[1]:.4f};"
      f" ratio {semi[1]/semi[0]:.4f}")

# ---- moments of the triangular-well states ----
for e in eps:
    norm, m1, m2 = [quad(lambda s: s**p * airy(s)[0]**2, -e, 12,
                         epsabs=1e-12, limit=200)[0] for p in (0, 1, 2)]
    assert abs(m1 / norm + e / 3) < 1e-6
    assert abs(m2 / norm - e**2 / 5) < 1e-6

# ---- silicon (100) example; material values are rough and typical ----
F, ml, mt = 0.05, 0.916, 0.19
doping, temp = 1e-3, 300.0            # nm^-3, K
eps_si, eps_ox = 11.7, 3.9
kT = const.k * temp / const.e
L = (H0 / ml / F)**(1/3)
E0 = F * L
E = eps * E0
Lp = (H0 / mt / F)**(1/3)
Ep = eps * F * Lp
merged = np.sort(np.concatenate((E, Ep)))
print(f"Si (100): F = {10*F:.1f} MV/cm, masses {ml}, {mt} m0, {temp:.0f} K")
print(f"heavy-mass ladder: L = {L:.4f} nm, E0 = {1e3*E0:.2f} meV")
print("heavy-mass E1, E2, E3 (meV):", *[f"{1e3*x:.1f}" for x in E])
print("heavy-mass spacings (meV):", *[f"{1e3*x:.1f}" for x in np.diff(E)])
print("heavy-mass mean depths (nm):", *[f"{2*x/3/F:.2f}" for x in E])
print("light-mass E1, E2, E3 (meV):", *[f"{1e3*x:.1f}" for x in Ep])
print("light-mass spacings (meV):", *[f"{1e3*x:.1f}" for x in np.diff(Ep)])
print("merged lowest three (meV):", *[f"{1e3*x:.1f}" for x in merged[:3]])
print(f"false ratio from merged list = {ratio(merged):.3f}")

# depletion charge: field falls linearly to zero at depth W
n_depl = F * eps_si / Q_EPS0
W = n_depl / doping
bending = F * W / 2
h = 0.02
z = np.arange(1, 1500) * h
assert z[-1] < W
V_depl = F * (z - z**2 / (2 * W))
E_depl = solve(V_depl, ml, h)
first = -F / (2 * W) * 8/15 * (E / F)**2
assert np.allclose(E_depl - E, first, rtol=0.15)
print(f"doping {doping*1e21:.0e} cm^-3: W = {W:.1f} nm,"
      f" bending {bending:.3f} eV")
print(f"depletion sheet density = {n_depl*1e14:.2e} cm^-2")
print("depletion shifts (meV):", *[f"{1e3*x:.1f}" for x in E_depl - E])
print(f"R with depletion curvature = {ratio(E_depl):.4f}")

# weak-inversion sheet density, rough gap and intrinsic density
gap, n_i = 1.12, 1e-11
edge = gap / 2 + kT * np.log(doping / n_i) - bending
sheet = 0.0
for ladder, weight in ((E, 2 * mt), (Ep, 4 * np.sqrt(ml * mt))):
    sheet += weight / (2*np.pi*H0) * kT * np.exp(-(edge + ladder) / kT).sum()
assert sheet < 1e-3 * n_depl
print(f"weak-inversion electron density = {sheet*1e14:.1e} cm^-2")

# finite oxide barrier with a mass step at the interface
barrier, m_ox = 3.1, 0.5


def wall_shift(energy):
    return m_ox / ml / np.sqrt(m_ox * (barrier - energy) / H0)


def mismatch(x):
    Ai, dAi = airy(-x)[:2]
    return wall_shift(x * E0) / L * dAi - Ai


E_pen = E0 * np.array([brentq(mismatch, x - 0.3, x) for x in eps])
assert np.allclose(E_pen - E, -F * wall_shift(E), rtol=0.03)
print(f"oxide barrier {barrier} eV, mass {m_ox} m0:"
      f" delta = {wall_shift(E[0]):.4f} nm")
print("penetration shifts (meV):", *[f"{1e3*x:.2f}" for x in E_pen - E])
print(f"R with oxide penetration = {ratio(E_pen):.4f}")

# image potential for a thick oxide
C = (eps_si-eps_ox) / (eps_si+eps_ox) * Q_EPS0 / (16 * np.pi * eps_si)
E_img = solve(F * z + C / z, ml, h)
top = quad(lambda x: airy(x - eps[0])[0]**2 / x, 0, 14)[0]
bottom = quad(lambda x: airy(x - eps[0])[0]**2, 0, 14)[0]
first_image = C / L * top / bottom
assert 0.75 < (E_img[0] - E[0]) / first_image < 1.0
print(f"image coefficient C = {1e3*C:.2f} meV nm")
print("image shifts (meV):", *[f"{1e3*x:.1f}" for x in E_img - E])
print(f"R with image potential = {ratio(E_img):.4f}")

# nonparabolic band, first order; 0.5/eV is a valley-averaged coefficient.
# Along z, the longitudinal axis of the heavy ladder, silicon has only about
# 0.01-0.02/eV, so its real shifts nearly vanish and R stays near 0.819.
alpha = 0.5
E_np = E - alpha * E**2 / 5
print(f"nonparabolic shifts if alpha were {alpha}/eV along z (meV):",
      *[f"{1e3*x:.1f}" for x in E_np - E])
print(f"R with that alpha (far above silicon's along z) = {ratio(E_np):.4f}")

# ---- Hartree calculation with the channel switched on ----
# The depletion charge is held at its weak-inversion value; matching the Fermi
# level to the bulk raises that charge and gives R near 0.745.
n_inv = 0.03                          # nm^-2
ladders = ((ml, 2 * mt), (mt, 4 * np.sqrt(ml * mt)))
V_inv = np.zeros_like(z)
converged = False
for step in range(120):
    states = [solve(V_depl + V_inv, m, h, 8, True) for m, _ in ladders]

    def filling(mu):
        return [w / (2*np.pi*H0) * kT * np.logaddexp(0, (mu - s[0]) / kT)
                for s, (_, w) in zip(states, ladders)]

    mu = brentq(lambda x: sum(p.sum() for p in filling(x)) - n_inv, -1, 2)
    pops = filling(mu)
    density = sum((s[1]**2) @ p for s, p in zip(states, pops)) / h
    z_full = np.concatenate(([0.0], z))
    charge = cumulative_trapezoid(np.concatenate(([0.0], density)),
                                  z_full, initial=0)
    field = Q_EPS0 / eps_si * (n_inv - charge)
    V_new = cumulative_trapezoid(field, z_full, initial=0)[1:]
    change = np.max(np.abs(V_new - V_inv))
    if change < 1e-7:
        converged = True
        break
    V_inv = V_inv + 0.4 * (V_new - V_inv)
assert converged
depth = np.sum(z * density) * h / n_inv
mean_field = Q_EPS0 / eps_si * (n_depl * (1 - depth / W) + n_inv / 2)
wall_force = sum(np.sum(p * H0 / m * (s[1][0] / h**1.5)**2)
                 for s, p, (m, _) in zip(states, pops, ladders)) / n_inv
assert abs(wall_force / mean_field - 1) < 0.01
E_on = states[0][0][:3]
assert ratio(E_on) < R
surface_field = Q_EPS0 / eps_si * (n_depl + n_inv)
print(f"Hartree, {n_inv*1e14:.0e} cm^-2 electrons:"
      f" surface field {10*surface_field:.3f} MV/cm")
print(f"mean field {10*mean_field:.3f} MV/cm, wall force/e"
      f" {10*wall_force:.3f} MV/cm")
print("Hartree heavy-mass E1, E2, E3 (meV):",
      *[f"{1e3*x:.1f}" for x in E_on])
print("Hartree spacings (meV):", *[f"{1e3*x:.1f}" for x in np.diff(E_on)])
print(f"Hartree R = {ratio(E_on):.4f}; mean depth {depth:.2f} nm")
print(f"share in lowest heavy-mass subband = {pops[0][0]/n_inv:.3f}")

# ---- other scales ----
mobility = 300.0                      # cm^2/Vs, rough
tau = mobility * 1e-4 * mt * const.m_e / const.e
print(f"thermal energy = {1e3*kT:.1f} meV")
print(f"heavy-ladder collision width at {mobility:.0f} cm^2/Vs ="
      f" {1e3*const.hbar/tau/const.e:.1f} meV")
print(f"weak-inversion oxide field = {10*F*eps_si/eps_ox:.2f} MV/cm")
print(f"mean acceptor spacing = {doping**(-1/3):.1f} nm")
print("success")
```

Printed output:

```
Decaying solution D = f - kappa g
f/g at s = 1: 1.0801227
f/g at s = 2: 0.7562524
f/g at s = 4: 0.7290398
kappa = 0.7290111
eps1 = 2.33811; D(-2.3381) = 1.46e-05, D(-2.3382) = -1.83e-04
eps2 = 4.08795; D(-4.0879) = -1.12e-04, D(-4.0880) = 1.14e-04
eps3 = 5.52056; D(-5.5205) = 1.46e-04, D(-5.5206) = -9.79e-05
reduced spacings: 1.74984, 1.43261
triangular spacing ratio R = 0.81871
level ratio E2/E1 (a different quantity) = 1.7484
Finite-difference ratios, triangular well
m = 0.067 m0, F = 0.1 MV/cm: R = 0.8187
m = 0.190 m0, F = 0.5 MV/cm: R = 0.8187
m = 0.916 m0, F = 1.0 MV/cm: R = 0.8187
harmonic R = 1.0000; with central wall 1.0000
hard-wall square R = 1.6667
h/period spacings: 1.7526, 1.4333; ratio 0.8178
Si (100): F = 0.5 MV/cm, masses 0.916, 0.19 m0, 300 K
heavy-mass ladder: L = 0.9405 nm, E0 = 47.02 meV
heavy-mass E1, E2, E3 (meV): 109.9 192.2 259.6
heavy-mass spacings (meV): 82.3 67.4
heavy-mass mean depths (nm): 1.47 2.56 3.46
light-mass E1, E2, E3 (meV): 185.7 324.7 438.6
light-mass spacings (meV): 139.0 113.8
merged lowest three (meV): 109.9 185.7 192.2
false ratio from merged list = 0.086
doping 1e+18 cm^-3: W = 32.3 nm, bending 0.808 eV
depletion sheet density = 3.23e+12 cm^-2
depletion shifts (meV): -2.0 -6.3 -11.6
R with depletion curvature = 0.7952
weak-inversion electron density = 1.1e+07 cm^-2
oxide barrier 3.1 eV, mass 0.5 m0: delta = 0.0871 nm
penetration shifts (meV): -4.33 -4.36 -4.40
R with oxide penetration = 0.8187
image coefficient C = 15.38 meV nm
image shifts (meV): 13.1 9.3 7.6
R with image potential = 0.8365
nonparabolic shifts if alpha were 0.5/eV along z (meV): -1.2 -3.7 -6.7
R with that alpha (far above silicon's along z) = 0.8061
Hartree, 3e+12 cm^-2 electrons: surface field 0.964 MV/cm
mean field 0.708 MV/cm, wall force/e 0.708 MV/cm
Hartree heavy-mass E1, E2, E3 (meV): 157.4 247.6 313.2
Hartree spacings (meV): 90.2 65.6
Hartree R = 0.7272; mean depth 1.56 nm
share in lowest heavy-mass subband = 0.791
thermal energy = 25.9 meV
heavy-ladder collision width at 300 cm^2/Vs = 20.3 meV
weak-inversion oxide field = 1.50 MV/cm
mean acceptor spacing = 10.0 nm
success
```
